# Nitrogen-conserving simulation of oxynitride growth on an interface-fixed grid: test program

```python
"""Nitrogen conservation in a growing oxynitride film on an interface-fixed grid.

Result under test: finite volumes fixed in xi = z/L, with film crossing each
face at v*(1-xi), conserve bound nitrogen plus dissolved NO while L(t) grows.
z: distance from silicon; L: film thickness; v = dL/dt.
X: dissolved oxidant (as O2); C: dissolved NO; B: bound nitrogen (all nm^-3).
k_X, k_N: interface rate constants (nm/s); k_r: removal constant (nm^3/s).
D_X, D_C: diffusivities (nm^2/s); n_f: silicon density of the film (nm^-3).
Each stage is (duration in s, oxidant at gas surface, NO at gas surface).
"""
import numpy as np
from scipy.linalg import solve_banded

BASE = dict(D_X=5e5, D_C=2e4, k_X=1e4, k_N=2e3, k_r=50.0, n_f=22.0)
N_SILICON = 50.0
START = 2.0
STAGES = [(200.0, 2e-5, 2e-5), (400.0, 2e-5, 0.0)]
SI_PER_NO = 5 / 4       # 5 Si + 4 NO -> 2 SiO2 + Si3N4
O2_PER_N = 5 / 4        # Si3N4 + 5 O2 -> 3 SiO2 + 4 NO


def solve_mobile(old, dz_old, dz, v, D, k, gas, dt, xi, sink, source):
    """Implicit step; returns profile, interface value, inflow from gas."""
    link = D / dz
    carry = v * (1 - xi[1:-1])
    face_ratio = 2 * link / (2 * link + k + v)
    diag = dz / dt + dz * sink
    diag[:-1] += carry + link
    diag[1:] += link
    diag[0] += k * face_ratio
    diag[-1] += 2 * link
    bands = np.zeros((3, len(old)))
    bands[0, 1:] = -link
    bands[1] = diag
    bands[2, :-1] = -(carry + link)
    rhs = dz_old * old / dt + dz * source
    rhs[-1] += 2 * link * gas
    new = solve_banded((1, 1), bands, rhs, check_finite=False)
    return new, face_ratio * new[0], 2 * link * (gas - new[-1])


def limited_slope(values):
    """Harmonic-mean slope, zero at extrema and in the end cells."""
    slope = np.zeros_like(values)
    left = values[1:-1] - values[:-2]
    right = values[2:] - values[1:-1]
    product = left * right
    good = product > 0
    inner = np.zeros_like(left)
    inner[good] = 2 * product[good] / (left[good] + right[good])
    slope[1:-1] = inner
    return slope


def simulate(p, stages, cells, dt, conservative=True):
    xi = np.linspace(0, 1, cells + 1)
    mid = (xi[1:] + xi[:-1]) / 2
    X, C, B = np.zeros(cells), np.zeros(cells), np.zeros(cells)
    L, c_face = START, 0.0
    total = dict(gas_N=0.0, gas_O=0.0, incorporated=0.0, removed=0.0)
    records = []
    for duration, gas_X, gas_C in stages:
        v = p["k_X"] * gas_X / p["n_f"]
        for _ in range(round(duration / dt)):
            dz_old = L / cells
            slope = limited_slope(B)
            B_new = B.copy()
            for _ in range(40):
                dz = (L + v * dt) / cells
                X_new, x_face, in_X = solve_mobile(
                    X, dz_old, dz, v, p["D_X"], p["k_X"], gas_X, dt, xi,
                    O2_PER_N * p["k_r"] * B_new, np.zeros(cells))
                entry = p["k_N"] * c_face
                if conservative:
                    speed = v * (1 - xi[1:-1])
                    flux = np.zeros(cells + 1)
                    flux[0] = entry
                    flux[1:-1] = speed * (B[:-1] + 0.5 * slope[:-1]
                                          * (1 - speed * dt / dz_old))
                    moved = (dz_old * B + dt * (flux[:-1] - flux[1:])) / dz
                else:
                    upstream = np.concatenate(([entry / v], B[:-1]))
                    moved = B - dt * v * (1 - mid) * (B - upstream) / dz_old
                B_new = moved / (1 + dt * p["k_r"] * X_new)
                release = p["k_r"] * X_new * B_new
                C_new, c_next, in_C = solve_mobile(
                    C, dz_old, dz, v, p["D_C"], p["k_N"], gas_C, dt, xi,
                    np.zeros(cells), release)
                v_next = (p["k_X"] * x_face
                          + SI_PER_NO * p["k_N"] * c_next) / p["n_f"]
                change = max(p["n_f"] * abs(v_next - v),
                             p["k_N"] * abs(c_next - c_face))
                v, c_face = v_next, c_next
                if change < 1e-11:
                    break
            else:
                raise AssertionError("step iteration did not converge")
            assert v * dt < dz_old
            L += v * dt
            X, C, B = X_new, C_new, B_new
            total["gas_N"] += dt * in_C
            total["gas_O"] += dt * (2 * in_X + in_C)
            total["incorporated"] += dt * p["k_N"] * c_face
            total["removed"] += dt * dz * release.sum()
        dz = L / cells
        bound, mobile = B.sum() * dz, C.sum() * dz
        oxygen = (2 * p["n_f"] * (L - START) - 1.5 * bound
                  + 2 * X.sum() * dz + mobile)
        records.append(dict(
            total, L=L, v=v, X=X, C=C, B=B, z=mid * L, faces=xi * L, dz=dz,
            bound=bound, mobile=mobile, c_face=c_face,
            N_error=bound + mobile - total["gas_N"],
            O_error=oxygen - total["gas_O"]))
    return records


def return_probability(z, L, D, k):
    return (1 - z / L) * k * L / (D + k * L)


def follow_slabs(p, stages, dt):
    """Gridless reference: each newly grown slab keeps its own nitrogen."""
    steps = sum(round(s[0] / dt) for s in stages)
    edges, content = np.full(steps + 1, START), np.zeros(steps)
    L, n = START, 0
    for duration, gas_X, gas_C in stages:
        for _ in range(round(duration / dt)):
            z = L - (edges[:n] + edges[1:n + 1]) / 2
            x_face = gas_X / (1 + p["k_X"] * L / p["D_X"])
            x_local = x_face + (gas_X - x_face) * z / L
            freed = content[:n] * -np.expm1(-p["k_r"] * x_local * dt)
            content[:n] -= freed
            back = freed @ return_probability(z, L, p["D_C"], p["k_N"])
            lost = O2_PER_N * freed @ return_probability(
                z, L, p["D_X"], p["k_X"])
            entry = dt * p["k_N"] * gas_C / (1 + p["k_N"] * L / p["D_C"])
            entry += back
            L += (dt * p["k_X"] * x_face - lost
                  + SI_PER_NO * entry) / p["n_f"]
            content[n] = entry
            n += 1
            edges[n] = L
    depth = (L - edges)[::-1]
    cumulative = np.concatenate(([0.0], np.cumsum(content[::-1])))
    return L, content.sum(), depth, cumulative


def profile_error(record, reference):
    _, dose, depth, cumulative = reference
    expected = np.diff(np.interp(record["faces"], depth, cumulative))
    return np.abs(record["B"] * record["dz"] - expected).sum() / dose


# Main run, refinement, and gridless reference
runs = {cells: simulate(BASE, STAGES, cells, 80 / cells)
        for cells in (40, 80, 160)}
first, last = runs[160]
slabs = follow_slabs(BASE, STAGES, 0.25)
errors = {cells: profile_error(run[-1], slabs) for cells, run in runs.items()}

# Element ledgers: tolerance allows accumulated linear-solver roundoff
for run in runs.values():
    for record in run:
        assert abs(record["N_error"]) < 1e-6 * first["bound"]
        assert abs(record["O_error"]) < 1e-6 * first["gas_O"]
        assert record["B"].min() >= 0

# Slab reference omits dissolved storage and small bending of X(z)
assert abs(last["L"] / slabs[0] - 1) < 0.005
assert abs(last["bound"] / slabs[1] - 1) < 0.01
assert errors[160] < 0.08
assert errors[160] < 0.75 * errors[40]

# Newly formed film has the composition fixed by the two interface fluxes
for record in (first, last):
    newborn = BASE["k_N"] * record["c_face"] / record["v"]
    assert abs(record["B"][0] / newborn - 1) < 0.02

# Return of released NO compared with the hitting-probability integral
release_now = BASE["k_r"] * last["X"] * last["B"] * last["dz"]
return_theory = release_now @ return_probability(
    last["z"], last["L"], BASE["D_C"], BASE["k_N"])
return_grid = BASE["k_N"] * last["c_face"]
assert abs(return_grid / return_theory - 1) < 2e-3

# Pure oxidation compared with the linear-parabolic law
slow = dict(BASE, D_X=2e4)
growth = simulate(slow, [(400.0, 5e-5, 0.0)], 40, 1.0)[-1]
half_A = slow["D_X"] / slow["k_X"]
law_L = -half_A + np.sqrt((START + half_A)**2
                         + 2 * slow["D_X"] * 5e-5 * 400 / slow["n_f"])
assert abs(growth["L"] / law_L - 1) < 2e-3

# Without removal, nitrogen is buried by growth but not lost
keep1, keep2 = simulate(dict(BASE, k_r=0.0), STAGES, 160, 0.5)
centres = [r["z"] @ r["B"] / r["B"].sum() for r in (keep1, keep2)]
shift, grown = centres[1] - centres[0], keep2["L"] - keep1["L"]
assert abs(keep2["bound"] / keep1["bound"] - 1) < 1e-4
assert abs(shift - grown) < 0.02

# Abandoning shared face fluxes creates a nitrogen imbalance
naive = simulate(BASE, STAGES, 160, 0.5, conservative=False)[-1]
assert abs(naive["N_error"]) > 1e-4 * first["bound"]
assert abs(naive["N_error"]) > 1000 * abs(last["N_error"])

removed2 = last["removed"] - first["removed"]
back2 = last["incorporated"] - first["incorporated"]
escaped2 = first["gas_N"] - last["gas_N"]
peak = np.argmax(last["B"])
for name, unit in [("D_X", "nm^2/s"), ("D_C", "nm^2/s"), ("k_X", "nm/s"),
                   ("k_N", "nm/s"), ("k_r", "nm^3/s"), ("n_f", "nm^-3")]:
    print(f"{name} = {BASE[name]:g} {unit}")
print(f"silicon crystal density = {N_SILICON:g} nm^-3")
print(f"initial thickness = {START:g} nm")
for i, (duration, gas_X, gas_C) in enumerate(STAGES, 1):
    print(f"stage {i}: {duration:g} s, X_gas {gas_X:g}, C_gas {gas_C:g} nm^-3")
print("main grid = 160 cells, time step = 0.5 s")
for i, r in enumerate((first, last), 1):
    print(f"stage {i} end: thickness = {r['L']:.4f} nm")
    print(f"stage {i} end: silicon recession = "
          f"{(r['L'] - START) * BASE['n_f'] / N_SILICON:.4f} nm")
    print(f"stage {i} end: growth rate = {r['v']:.6f} nm/s")
    print(f"stage {i} end: bound N = {r['bound']:.5f} nm^-2"
          f" = {r['bound'] * 1e14:.4e} cm^-2")
    print(f"stage {i} end: dissolved NO = {r['mobile']:.3e} nm^-2")
    print(f"stage {i} end: first-cell N/Si = {r['B'][0] / BASE['n_f']:.5f}")
print(f"stage 1: N incorporated = {first['incorporated']:.5f} nm^-2")
print(f"stage 1: N removed from lattice = {first['removed']:.5f} nm^-2")
print(f"stage 1: net N uptake from gas = {first['gas_N']:.5f} nm^-2")
print(f"stage 2: N removed from lattice = {removed2:.5f} nm^-2")
print(f"stage 2: N reincorporated = {back2:.5f} nm^-2")
print(f"stage 2: reincorporated share = {100 * back2 / removed2:.2f} %")
print(f"stage 2: N escaped to gas = {escaped2:.5f} nm^-2")
print(f"final peak: depth = {last['z'][peak]:.3f} nm, "
      f"N/Si = {last['B'][peak] / BASE['n_f']:.5f}")
print(f"thickness grown in stage 2 = {last['L'] - first['L']:.4f} nm")
print(f"N ledger error = {last['N_error']:.1e} nm^-2")
print(f"O ledger error = {last['O_error']:.1e} nm^-2")
print(f"non-conservative N error = {naive['N_error']:.5f} nm^-2")
print(f"slab reference: thickness = {slabs[0]:.4f} nm")
print(f"slab reference: bound N = {slabs[1]:.5f} nm^-2")
for cells, error in errors.items():
    print(f"profile difference, {cells} cells = {100 * error:.2f} %")
print(f"final NO return rate, grid = {return_grid:.6e} nm^-2 s^-1")
print(f"final NO return rate, integral = {return_theory:.6e} nm^-2 s^-1")
print(f"pure oxidation test: grid {growth['L']:.4f}, law {law_L:.4f} nm")
print(f"no removal: centroid shift {shift:.4f}, growth {grown:.4f} nm")
print(f"no removal: bound N, stage 1 end = {keep1['bound']:.5f} nm^-2")
print(f"no removal: bound N, stage 2 end = {keep2['bound']:.5f} nm^-2")
print("all good")
```

Output:

```
D_X = 500000 nm^2/s
D_C = 20000 nm^2/s
k_X = 10000 nm/s
k_N = 2000 nm/s
k_r = 50 nm^3/s
n_f = 22 nm^-3
silicon crystal density = 50 nm^-3
initial thickness = 2 nm
stage 1: 200 s, X_gas 2e-05, C_gas 2e-05 nm^-3
stage 2: 400 s, X_gas 2e-05, C_gas 0 nm^-3
main grid = 160 cells, time step = 0.5 s
stage 1 end: thickness = 4.0680 nm
stage 1 end: silicon recession = 0.9099 nm
stage 1 end: growth rate = 0.010071 nm/s
stage 1 end: bound N = 5.68985 nm^-2 = 5.6898e+14 cm^-2
stage 1 end: dissolved NO = 7.115e-05 nm^-2
stage 1 end: first-cell N/Si = 0.13332
stage 2 end: thickness = 7.3468 nm
stage 2 end: silicon recession = 2.3526 nm
stage 2 end: growth rate = 0.007956 nm/s
stage 2 end: bound N = 4.20796 nm^-2 = 4.2080e+14 cm^-2
stage 2 end: dissolved NO = 2.592e-06 nm^-2
stage 2 end: first-cell N/Si = 0.00422
stage 1: N incorporated = 6.25946 nm^-2
stage 1: N removed from lattice = 0.56962 nm^-2
stage 1: net N uptake from gas = 5.68992 nm^-2
stage 2: N removed from lattice = 1.85257 nm^-2
stage 2: N reincorporated = 0.37069 nm^-2
stage 2: reincorporated share = 20.01 %
stage 2: N escaped to gas = 1.48195 nm^-2
final peak: depth = 3.513 nm, N/Si = 0.09040
thickness grown in stage 2 = 3.2788 nm
N ledger error = 2.1e-11 nm^-2
O ledger error = -1.9e-11 nm^-2
non-conservative N error = -0.01457 nm^-2
slab reference: thickness = 7.3472 nm
slab reference: bound N = 4.20781 nm^-2
profile difference, 40 cells = 12.92 %
profile difference, 80 cells = 7.09 %
profile difference, 160 cells = 4.12 %
final NO return rate, grid = 7.393641e-04 nm^-2 s^-1
final NO return rate, integral = 7.393650e-04 nm^-2 s^-1
pure oxidation test: grid 5.2344, law 5.2363 nm
no removal: centroid shift 3.2637, growth 3.2644 nm
no removal: bound N, stage 1 end = 6.14574 nm^-2
no removal: bound N, stage 2 end = 6.14575 nm^-2
all good
```
